# Mean transmission of a localized wire and the log-normal tail

**The argument under review**

The manuscript considers a long disordered wire with one open channel at each end. Electrons keep their phase coherence, and the disorder is weak and static. Over an ensemble of such wires the manuscript takes $x=\ln T$ to be Gaussian, with mean $-s$ and variance $2s$. Here $s=L/l$, and the length $l$ is defined by the typical transmission $T_{\rm typ}=e^{\langle\ln T\rangle}=e^{-L/l}$. The Gaussian formula $\langle e^x\rangle=e^{\text{mean}+\text{variance}/2}$ then gives
$$\langle T\rangle=e^{-s+s}=1 .$$
The manuscript concludes that rare open wires compensate for all the others, and that the ensemble-averaged conductance stays at $2e^2/h$ for every length.

The mean and the variance are acceptable for the bulk of the distribution in a long wire, and the Gaussian integral is done correctly. The conclusion nevertheless cannot stand. No wire transmits more than the incident flux, so a mean of 1 would require every wire, apart from a set of zero probability, to be perfectly transparent. The questions are where the argument breaks, and how the mean really decays.

**Which transmissions produce the unit mean**

The quantity averaged is $e^x$ times the Gaussian density. Its exponent is
$$x-\frac{(x+s)^2}{4s}=\frac{4sx-x^2-2sx-s^2}{4s}=-\frac{(x-s)^2}{4s}.$$
The factor $e^x$ has moved the centre of the Gaussian from $-s$ to $+s$ and left its area equal to 1. The unit mean is therefore collected around $T=e^{+s}$, which flux conservation forbids. The compensating wires do not exist.

Suppose that the Gaussian is kept but only $T\le1$ is admitted. With $y=(s-x)/(2\sqrt s)$,
$$\langle T\rangle_{\rm cut}=\int_{-\infty}^{0}\frac{e^{-(x-s)^2/4s}}{\sqrt{4\pi s}}\,dx=\frac1{\sqrt\pi}\int_{\sqrt s/2}^{\infty}e^{-y^2}dy=\tfrac12\,{\rm erfc}\!\left(\tfrac{\sqrt s}{2}\right).$$
For large $z$, ${\rm erfc}(z)\simeq e^{-z^2}/(z\sqrt\pi)$, so that
$$\langle T\rangle_{\rm cut}\simeq\frac{e^{-s/4}}{\sqrt{\pi s}} .$$
The leading decay is $e^{-L/(4l)}$: slower than the typical $e^{-L/l}$, but still exponential.

The same integrand can be written as
$$\frac{e^{-s/4}}{\sqrt{4\pi s}}\;e^{x/2-x^2/4s}.$$
On $x\le0$ it is largest at the edge $x=0$, and it falls as $e^{x/2}$ below the edge. The cut mean thus comes from wires whose $\ln T$ lies within a few units of zero, and the cost of finding such a wire sets the exponent.

The treatment of the forbidden tail does not change this exponent. The tail has probability $\frac12{\rm erfc}(\sqrt s/2)$, by the substitution $x\to-x$. If its wires are assigned $T=1$, the result doubles. If they are discarded and the density is renormalised, the result is divided by a number that tends to 1.

**The factor 1/4 depends on the variance**

Let the variance be $2as$ instead of $2s$. The exponent $x-(x+s)^2/(4as)$ is stationary where $x+s=2as$, at $x_*=(2a-1)s$. There are two cases.

- For $a<\frac12$ the maximum lies at $T<1$. Its height is $(2a-1)s-as=-(1-a)s$, so the mean decays at the rate $1-a$ per length $l$. This agrees with the uncut formula, and the limit $T\le1$ does not matter.
- For $a>\frac12$ the maximum lies at $T>1$. The largest admissible contribution is at $x=0$, with height $-s/(4a)$, and the rate is $1/(4a)$.

Numerical integration over $T\le1$, with the slope taken between $s=200$ and $s=400$, gives 0.7500 for $a=\frac14$, 0.2517 for $a=1$ and 0.1267 for $a=2$. The expected rates are 0.75, 0.25 and 0.125. The small excess in the last two comes from the factor $s^{-1/2}$, which adds $\ln2/400=0.0017$ to the slope.

The manuscript therefore needs a reason for $a=1$. It also needs a reason to trust a Gaussian near $T=1$, far from the centre of the distribution. Both questions are settled by following the wire as it grows.

**Growth of the wire**

Let $\rho=1/T-1$, so that the reflection obeys $R/T=\rho$. A thin slice with reflection $R_1$ and transmission $T_1$ is added, and $\rho_1=R_1/T_1$. Summing the multiple reflections between wire and slice gives
$$\frac1{T'}=\frac{|1-\sqrt{RR_1}\,e^{i\theta}|^2}{TT_1},$$
where $\theta$ is the round-trip phase. In terms of $\rho$,
$$1+\rho'=(1+\rho)(1+\rho_1)+\rho\rho_1-2\sqrt{\rho(1+\rho)\rho_1(1+\rho_1)}\cos\theta .$$
In weak disorder the phase turns many times before appreciable reflection builds up, so $\theta$ is taken as uniformly distributed. To first order in $\rho_1$,
$$\langle\Delta\rho\rangle=(1+2\rho)\rho_1,\qquad \langle(\Delta\rho)^2\rangle=2\rho(1+\rho)\rho_1 .$$
Measure length by $ds=\langle\rho_1\rangle$. The average of any smooth function $f(\rho)$ then obeys
$$\frac{d\langle f\rangle}{ds}=\langle(1+2\rho)f'+\rho(1+\rho)f''\rangle=\langle Df\rangle,\qquad D=\frac{d}{d\rho}\,\rho(1+\rho)\frac{d}{d\rho}.$$

For $f=\ln T=-\ln(1+\rho)$ one finds $\rho(1+\rho)f'=-\rho$ and $Df=-1$. Hence $\langle\ln T\rangle=-s$, and this $s$ is the $L/l$ of the manuscript.

For $f=\ln^2(1+\rho)$,
$$Df=\frac{d}{d\rho}\,[2\rho\ln(1+\rho)]=2\ln(1+\rho)+2(1-T).$$
Integrating over $s$ and subtracting $\langle\ln T\rangle^2=s^2$ gives
$$\mathrm{var}(\ln T)=2s-2\int_0^s\langle T\rangle\,ds' .$$

The integral has a finite limit. Let $v(\rho)$ be the integral over all $s$ of the mean transmission of a wire that starts from $\rho$. Integrating the growth equation over $s$ gives $Dv=-1/(1+\rho)$, and therefore $\rho(1+\rho)v'=-\ln(1+\rho)$. Since $v$ vanishes at infinite $\rho$, the substitution $y=\ln(1+\rho)$ yields
$$v(0)=\int_0^\infty\frac{\ln(1+\rho)}{\rho(1+\rho)}\,d\rho=\int_0^\infty\frac{y\,dy}{e^y-1}=\frac{\pi^2}{6}.$$
The variance tends to $2s-\pi^2/3$, which establishes $a=1$ for long wires in this model.

The origin of the Gaussian is also visible. For $\rho\gg1$, $D$ becomes $d^2/dY^2+d/dY$ in the variable $Y=\ln\rho$. That is ordinary diffusion with constant drift, and it produces a Gaussian of mean $s$ and variance $2s$. Near $\rho\sim1$ the coefficients are not constant, and $\rho$ cannot become negative. The Gaussian is thus unjustified in the region that dominates $\langle T\rangle$, so the cut result needs independent support.

**A bound that does not use the Gaussian**

Put $1+2\rho=\cosh r$. Then
$$D=\frac1{\sinh r}\frac{\partial}{\partial r}\sinh r\frac{\partial}{\partial r}.$$
Define $A=\cosh r+\sinh r\cos\theta$, and let $\phi(\rho)$ be the average of $A^{-1/2}$ over $\theta$. Direct differentiation gives
$$A_r^2+\frac{A_\theta^2}{\sinh^2r}=(\sinh r+\cosh r\cos\theta)^2+\sin^2\theta=A^2,$$
$$A_{rr}+\coth r\,A_r+\frac{A_{\theta\theta}}{\sinh^2r}=2A .$$
With the chain rule these two relations lead to
$$\left(D+\frac1{\sinh^2r}\frac{\partial^2}{\partial\theta^2}\right)A^{-1/2}=\tfrac34A^{-5/2}A^2-\tfrac12A^{-3/2}\,2A=-\tfrac14A^{-1/2}.$$
Averaging over $\theta$ removes the $\theta$ derivative, because $A$ is periodic. Hence $D\phi=-\phi/4$. Since $\phi=1$ at $\rho=0$, the growth equation gives $\langle\phi\rangle=e^{-s/4}$.

The function $A^{-1/2}$ is convex in $A$, so its average is at least the value at the average of $A$:
$$\phi\ge(1+2\rho)^{-1/2}\ge\frac1{1+\rho}=T .$$
The second inequality holds because $(1+\rho)^2\ge1+2\rho$. Therefore
$$\langle T\rangle\le e^{-s/4}$$
at every length in the weak-disorder model. This alone excludes the unit mean for $s>0$.

**The full mean and its prefactor**

Let $u(r,s)$ be the mean transmission after growth by $s$ from a starting value $r$. Averaging over the first thin slice gives $u_s=Du$, with $u(r,0)=T=1/\cosh^2(r/2)$. The quantity required is $u(0,s)$. Try
$$u=\int_r^\infty\frac{g(t,s)}{\sqrt{\cosh t-\cosh r}}\,dt$$
with $g$ odd in $t$. Set $z=\cosh r$, $Z=\cosh t=z+w$ and $g=G(Z)\sinh t$. Then
$$u=\int_0^\infty w^{-1/2}G(z+w)\,dw,\qquad Du=\int_0^\infty w^{-1/2}\left[(z^2-1)G''+2zG'\right]dw,$$
$$g_{tt}-\tfrac14g=\sinh t\left[(Z^2-1)G''+3ZG'+\tfrac34G\right].$$
If the last bracket replaces the one in $Du$, the integral changes by
$$\int_0^\infty w^{-1/2}\left[(2zw+w^2)G''+(z+3w)G'+\tfrac34G\right]dw .$$
Integration by parts turns the term $2zw^{1/2}G''$ into $-zw^{-1/2}G'$, which cancels the term in $zG'$. It turns $w^{3/2}G''$ into $-\frac32w^{1/2}G'$. This leaves $\frac32w^{1/2}G'$, which becomes $-\frac34w^{-1/2}G$ and cancels the last term. The change is zero, so $u$ solves its equation if $g_s=g_{tt}-g/4$.

The initial condition is met by
$$g(t,0)=\frac{\sinh(t/2)}{\sqrt2\cosh^2(t/2)} .$$
To see this, put $c=\cosh(t/2)$ and $c_r=\cosh(r/2)$, so that $\cosh t-\cosh r=2(c^2-c_r^2)$. Then
$$u(r,0)=\int_{c_r}^\infty\frac{dc}{c^2\sqrt{c^2-c_r^2}}=\left[\frac{\sqrt{c^2-c_r^2}}{c_r^2\,c}\right]_{c_r}^{\infty}=\frac1{c_r^2}.$$

Summing residues gives $\int_0^\infty\cos(\kappa t)/\cosh(\pi\kappa)\,d\kappa=1/[2\cosh(t/2)]$. The derivative with respect to $t$ supplies the sine transform
$$g(t,0)=2\sqrt2\int_0^\infty\frac{\kappa\sin\kappa t}{\cosh\pi\kappa}\,d\kappa .$$
Each component acquires the factor $e^{-(\kappa^2+1/4)s}$. At $r=0$ the square root is $\sqrt2\sinh(t/2)$. Expanding $1/\sinh(t/2)$ in exponentials gives
$$\int_0^\infty\frac{\sin\kappa t}{\sinh(t/2)}\,dt=\sum_{n=0}^\infty\frac{2\kappa}{\kappa^2+(n+\frac12)^2}=\pi\tanh\pi\kappa .$$
The mean is therefore
$$\langle T\rangle=2\pi e^{-s/4}\int_0^\infty\frac{\kappa\tanh\pi\kappa}{\cosh\pi\kappa}\,e^{-\kappa^2s}\,d\kappa .$$
A direct grid solution of $u_s=Du$ at $s=9$ gives 0.01511, as does this integral.

For large $s$ only small $\kappa$ contribute. Then $\tanh\pi\kappa\simeq\pi\kappa$, $\cosh\pi\kappa\simeq1$, and $\int_0^\infty\kappa^2e^{-\kappa^2s}d\kappa=\sqrt\pi/(4s^{3/2})$, so
$$\langle T\rangle\simeq\frac{\pi^{5/2}}{2}\,s^{-3/2}e^{-s/4}.$$
The cut log-normal has the correct exponent but the wrong power of $s$. The ratio of the true asymptote to the cut one is $\pi^3/(2s)$.

The approach to the asymptote is slow. The next term follows from $\tanh q/\cosh q\simeq q(1-5q^2/6)$ with $q=\pi\kappa$. The mean of $\kappa^2$ with weight $\kappa^2e^{-\kappa^2s}$ is $3/(2s)$, so the relative correction is $-5\pi^2/(4s)\approx-12/s$. The full mean is 0.97 of its asymptote at $s=400$, but 0.47 of it at $s=10$.

| $s$ | typical | cut | full model |
|---|---|---|---|
| 2 | 0.135 | 0.159 | 0.266 |
| 5 | 0.0067 | 0.057 | 0.068 |
| 10 | $4.5\times10^{-5}$ | 0.0127 | 0.0106 |
| 20 | $2.1\times10^{-9}$ | $7.8\times10^{-4}$ | $4.2\times10^{-4}$ |

In the short-wire limit the cut formula fails altogether. It tends to $\frac12$ as $s\to0$, because half of a narrow Gaussian centred near $x=0$ is discarded. In the growth equation, $DT=-1$ at $\rho=0$, so the correct start is $\langle T\rangle\simeq1-s$.

**A wire with stated parameters**

The random phase was assumed above, so a calculation without it is needed. Consider a GaAs quantum wire between AlGaAs barriers, with rough parameters: mass $0.067\,m_0$ in the well and, for simplicity, also in the barrier, barrier height 300 meV, and a well 16 or 17 monolayers thick (4.53 or 4.81 nm). The finite-well confinement energies are 100.71 and 93.85 meV. An electron moving along the wire therefore meets potential islands $\pm U$ about the average, with $U=(100.71-93.85)/2=3.43$ meV. The islands have length $a=8$ nm and independent signs of equal probability.

To lowest order in $U$, the reflection amplitude of a potential $V(x)$ has modulus $|\int V e^{2ikx}dx|/(\hbar v)$. For one island this is $U|\sin ka|/(k\hbar v)$. Independent signs make the mean reflections add, and division by $a$ gives
$$\frac1l=\frac{U^2a}{(\hbar v)^2}\left(\frac{\sin ka}{ka}\right)^2 .$$
At kinetic energy $E=12$ meV, $k=0.1453$ nm$^{-1}$ and $\hbar v=2E/k=165.2$ meV nm. With $ka=1.16$ the squared bracket is 0.624, so
$$\frac1l=\frac{3.43^2\times8\times0.624}{165.2^2}\ {\rm nm}^{-1}=\frac1{465\ {\rm nm}} .$$

Waves were then matched through 500 random islands, a length of 4000 nm, for 160,000 wires. This gives $s=8.99$ and $l=445$ nm. The lowest-order length is 4% above the simulated one. With $U$ reduced to a third, the simulated $1/l$ is within 1% of the formula, as expected if the difference comes from higher orders in $U$. The variance of $\ln T$ is 14.6. The growth equation gives 14.8, and the leading term $2s$ alone gives 18.0. Including the constant $-\pi^2/3$ derived above brings the long-wire estimate to 14.7.

For the mean transmission at this $s$ the results are:

- full log-normal: 1, of which 0.983 comes from the 1.7% of its probability at $T>1$;
- cut log-normal: 0.0170;
- growth equation: 0.0152;
- simulated wires: $0.0147\pm0.0002$ (one standard error);
- typical value: $1.25\times10^{-4}$.

The cut estimate is 15% above the simulated mean and the growth equation 3% above it. The latter difference is 2.6 standard errors. Most of it is sampling error: $10^6$ wires give $0.01505\pm0.00007$ at $s=8.98$, where the growth equation gives 0.01523, about 1% higher. The finite island strength, with $(U/E)^2=0.08$, may account for the remainder; this has not been isolated.

Rare wires do matter, though not as the manuscript claims. Those with $T>0.1$ form 3.5% of the ensemble and carry 73% of the mean. They raise it to about 120 times the typical value, but leave it far below 1. With ideal contacts and two spin directions, the conductance is 77.5 μS by the manuscript's argument, 1.14 μS as the simulated mean and 0.0097 μS typically. The typical value and the share of the rare wires refer to a single energy, that is, to zero temperature.

At 6000 nm, $s=13.48$ and the simulated mean is $0.0033\pm0.0001$. Between the two lengths it decays at the rate $\ln(0.01474/0.00334)/4.49=0.33$ per $l$. The growth equation gives 0.34 over the same interval, as does the sample of $10^6$ wires. The excess over $\frac14$ is the effect of the slowly varying prefactor, so a fit of a pure exponential to wires of this length would not return $4l$.

**Relation to real wires**

The example is a one-electron model in the regime of a thin GaAs wire near 1 K, not a prediction for a measured device. Equal islands and the absence of charged impurities are idealizations, and $l$ in real wires depends strongly on growth.

- *Repulsion.* This omission may be serious. At the mean electron spacing of 10.8 nm the unscreened repulsion is about 10 meV, comparable with the 12 meV kinetic energy. Its effect on the mean has not been calculated.
- *Phase coherence.* Treating phase loss as absorption, the coherent mean falls to 91% of its value for a phase time of 1 ns, 55% for 100 ps, 23% for 30 ps and 4% for 10 ps. Electrons that are re-emitted after losing phase are left out, so these are not total conductances.
- *Band shape.* A nonparabolic band raises the mass by about 12% and shortens $l$ by about 5% with $U$ held fixed. Near $s=9$ this lowers the mean by roughly a sixth. The heavier mass in the AlGaAs barrier, about $0.092\,m_0$, acts the other way and more strongly: it reduces $U$ to about 3.1 meV, lengthens $l$ by about a quarter, and raises the mean at 4000 nm by a factor of about 1.9. The numbers of the example are therefore illustrative.
- *Temperature and subbands.* Thermal spread at 1 K changes the ensemble mean by about 0.1%, but it changes the distribution strongly. Since $k_BT=0.086$ meV is comparable with the level spacing $\pi\hbar v/L=0.13$ meV, each wire averages over several resonances. The typical conductance then rises from 0.01 μS to roughly 0.3–0.4 μS, and wires with thermally averaged transmission above 0.1 carry only about a fifth of the mean. For a lateral width of 20 nm with hard walls, the next subband lies 42 meV higher, so one open channel is a consistent assumption.

At 300 K, a rough mobility of 8000 cm²/Vs corresponds to a phonon scattering path of about 76 nm for an electron of 12 meV, and about 110 nm for one of energy $k_BT$. Both are far shorter than the wire. Coherence over 4000 nm is then lost, and neither $e^{-L/l}$ nor $e^{-L/(4l)}$ should be applied to such a wire at room temperature.

**Revision required**

The claim of a length-independent mean conductance should be withdrawn. The manuscript may state that $\langle T\rangle$ decays with leading exponential $e^{-L/(4l)}$, for one coherent channel in weak disorder and with $l$ defined by $\langle\ln T\rangle=-L/l$. The definition must accompany the statement: if the localization length is defined instead by the typical decay of the wave amplitude, $\xi=2l$, the same law reads $e^{-L/(2\xi)}$. At the lengths of the example the full integral should replace the asymptote, which at $s=10$ is too large by a factor of about two.

## Computed results

```
General results
cut log-normal, variance 0.5 s: decay rate 0.7500 per l
cut log-normal, variance 2.0 s: decay rate 0.2517 per l
cut log-normal, variance 4.0 s: decay rate 0.1267 per l
s=2: typical 1.353e-01, cut 1.587e-01, diffusion 2.661e-01, exp(-s/4) 6.065e-01
s=5: typical 6.738e-03, cut 5.692e-02, diffusion 6.845e-02, exp(-s/4) 2.865e-01
s=10: typical 4.540e-05, cut 1.267e-02, diffusion 1.063e-02, exp(-s/4) 8.208e-02
s=20: typical 2.061e-09, cut 7.827e-04, diffusion 4.177e-04, exp(-s/4) 6.738e-03
s=50: typical 1.929e-22, cut 2.867e-07, diffusion 7.450e-08, exp(-s/4) 3.727e-06
diffusion mean / its asymptote at s=10: 0.468
diffusion mean / its asymptote at s=50: 0.808
diffusion mean / its asymptote at s=400: 0.970
grid solution at s=9: 0.01511; integral: 0.01511
shift of grid solution on halving the cell: 9.7e-08
area under diffusion mean: 1.64493 (pi^2/6 = 1.64493)
Example inputs (rough GaAs wire)
mass 0.067 m0, barrier 300 meV, monolayer 0.283 nm
island 8 nm, kinetic energy 12 meV, length 4000 nm
well thicknesses: 4.528 and 4.811 nm
well energies: 100.71 and 93.85 meV
largest grid check difference of well energy: 0.0024 meV
island potential U: 3.432 meV; (U/E)^2: 0.082
wavenumber: 0.1453 1/nm; velocity: 2.510e+05 m/s
l from weak scattering: 464.6 nm; simulated: 445.1 nm
k times simulated l: 64.7
simulated/predicted 1/l at U/3: 1.0060
Example results, 160000 simulated wires
s = -<ln T>: 8.988; typical T: 1.249e-04
variance of ln T: simulated 14.56, diffusion 14.78, 2s 17.98
full log-normal mean: 1.000000; part from T>1: 0.9830
log-normal probability of T>1: 0.0170
cut mean: 0.01701; clamped: 0.03402; renormalised: 0.01730
diffusion mean: 0.01518
simulated mean: 0.01474 +- 0.00017
wires with T>0.1: 3.47 %; share of mean: 73.0 %
conductance: false 77.48, simulated mean 1.142, typical 0.00968 uS
at 6000 nm: s 13.475, simulated mean 0.00334 +- 0.00008, diffusion 0.00330
Neglected effects
coherent mean kept, phase time 100 ps: 54.9 %
coherent mean kept, phase time 1000 ps: 91.4 %
thermal/fixed-energy mean at 1 K: 1.0011
nonparabolicity 0.64 1/eV: mass +12.5 %, l -5.4 %
next lateral subband (20 nm hard walls): 42.1 meV higher
repulsion at spacing 10.8 nm, permittivity 12.9: 10.3 meV
300 K phonon path at 8000 cm2/Vs: 76 nm
```
